# Choosing an error model for silicide convex hulls and stability probabilities: test program

```python
"""
Result under test: a phase of a binary metal-silicon system is stable when all
its decomposition margins are positive, so with Gaussian total-energy errors of
covariance C its stability probability is a Gaussian orthant probability.
Symbols: x = silicon fraction, energy = total energy per atom (eV),
margin = (energy of competing mixture) - (energy of phase), eV per atom,
s_el, s_sm, s_0 = standard deviations of the transferable atomic error, of the
error smooth in composition (correlation length L) and of the phase-specific
error. Energies are round model inputs in the rough regime of W silicides.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from scipy.special import ndtr
from scipy.stats import multivariate_normal

names = ["W", "W3Si", "W5Si3", "WSi", "t-WSi2", "h-WSi2", "Si"]
n_w = np.array([1, 3, 5, 1, 1, 1, 0])
n_si = np.array([0, 1, 3, 1, 2, 2, 1])
cell_energy = np.array([-12.0, -41.32, -76.36, -17.38, -22.81, -22.735, -5.0])
x = n_si / (n_w + n_si)
energy = cell_energy / (n_w + n_si)
n = len(x)
inner = range(1, n - 1)
W5SI3, TWSI2 = 2, 4
s_el, s_sm, s_0, L = 0.100, 0.040, 0.008, 0.5
N = 300000
TOL = 1e-12


def margin_weights(xs, i):
    """Rows w such that w @ energies is one decomposition margin of phase i."""
    rows, pairs = [], []
    for j in range(len(xs)):
        if j != i and abs(xs[j] - xs[i]) < TOL:
            w = np.zeros(len(xs))
            w[j], w[i] = 1, -1
            rows.append(w)
            pairs.append((j,))
        for k in range(len(xs)):
            if xs[j] < xs[i] - TOL and xs[k] > xs[i] + TOL:
                w = np.zeros(len(xs))
                w[j] = (xs[k] - xs[i]) / (xs[k] - xs[j])
                w[k] = (xs[i] - xs[j]) / (xs[k] - xs[j])
                w[i] = -1
                rows.append(w)
                pairs.append((j, k))
    return np.array(rows), pairs


def stable(xs, e, i):
    """Supporting-line test for phase i, one answer per row of e."""
    d = xs - xs[i]
    left, right = d < -TOL, d > TOL
    ei = e[:, i:i + 1]
    low = ((ei - e[:, left]) / (-d[left])).max(axis=1)
    high = ((e[:, right] - ei) / d[right]).min(axis=1)
    ok = low < high
    for j in range(len(xs)):
        if j != i and abs(d[j]) < TOL:
            ok &= e[:, i] < e[:, j]
    return ok


def lower_hull(xs, e):
    """Monotone-chain lower hull; returns the set of vertex indices."""
    chain, last_x = [], None
    for p in np.lexsort((e, xs)):
        if last_x is not None and abs(xs[p] - last_x) < TOL:
            continue
        last_x = xs[p]
        while len(chain) > 1:
            a, b = chain[-2], chain[-1]
            turn = ((xs[b] - xs[a]) * (e[p] - e[a])
                    - (e[b] - e[a]) * (xs[p] - xs[a]))
            if turn > 0:
                break
            chain.pop()
        chain.append(p)
    return set(int(c) for c in chain)


def smooth_cov(xs, length):
    return s_sm**2 * np.exp(-(xs[:, None] - xs[None, :])**2 / (2 * length**2))


def covariance(xs, length):
    atomic = s_el**2 * (np.outer(1 - xs, 1 - xs) + np.outer(xs, xs))
    return atomic + smooth_cov(xs, length) + s_0**2 * np.eye(len(xs))


def draw(mean, cov, count, seed):
    rng = np.random.default_rng(seed)
    val, vec = np.linalg.eigh(cov)
    factor = vec * np.sqrt(np.clip(val, 0, None))
    return mean + rng.standard_normal((count, len(mean))) @ factor.T


def probabilities(e):
    return np.array([stable(x, e, i).mean() for i in inner])


def std_err(p, count):
    return np.sqrt(np.maximum(p * (1 - p), 1.0 / count) / count)


# formation energies and their errors
to_formation = np.eye(n)
to_formation[:, 0] -= 1 - x
to_formation[:, -1] -= x
formation = to_formation @ energy
C = covariance(x, L)
C_form = to_formation @ C @ to_formation.T
weights = {i: margin_weights(x, i) for i in inner}

samples = draw(energy, C, N, 1)

# margins against the linear programme for the cheapest competing mixture
for e in np.vstack([energy, samples[:25]]):
    for i in inner:
        rest = [j for j in range(n) if j != i]
        lp = linprog(e[rest], A_eq=np.array([np.ones(n - 1), x[rest]]),
                     b_eq=[1, x[i]], bounds=(0, None), method="highs")
        assert lp.status == 0
        assert abs(lp.fun - e[i] - (weights[i][0] @ e).min()) < 1e-6

# slope test against the geometric hull, and total against formation energies
masks = np.array([stable(x, samples, i) for i in inner]).T
for row in range(2000):
    hull = lower_hull(x, samples[row])
    assert hull == {0, n - 1} | {i for i in inner if masks[row, i - 1]}
    assert hull == lower_hull(x, to_formation @ samples[row])
nominal_hull = lower_hull(x, energy)

# errors affine in composition cancel from every margin
atomic_cov = s_el**2 * (np.outer(1 - x, 1 - x) + np.outer(x, x))
for i in inner:
    w = weights[i][0]
    assert np.abs(w @ atomic_cov @ w.T).max() < 1e-14

# close-phase law for the smooth error
def close_law(left_gap, right_gap):
    return np.sqrt(3) / 2 * s_sm * left_gap * right_gap / L**2

near = np.array([0.49, 0.50, 0.515])
w_near = margin_weights(near, 1)[0][0]
sd_near = np.sqrt(w_near @ smooth_cov(near, L) @ w_near)
assert abs(sd_near / close_law(0.01, 0.015) - 1) < 0.01

# stability probabilities with the full covariance
p_full = masks.mean(axis=0)
se_full = std_err(p_full, N)

# block scatter against the binomial standard error
blocks = masks[:, W5SI3 - 1].reshape(300, -1).mean(axis=1)
scatter = blocks.std(ddof=1) / np.sqrt(300)
assert abs(scatter / se_full[W5SI3 - 1] - 1) < 0.25

# conditional estimator: other energies drawn, phase i integrated analytically
M = 60000
others = draw(energy, C, M, 2)
p_cond, sd_cond = [], []
for i in inner:
    rest = [j for j in range(n) if j != i]
    coef = np.linalg.solve(C[np.ix_(rest, rest)], C[rest, i])
    sd_i = np.sqrt(C[i, i] - C[rest, i] @ coef)
    mean_i = energy[i] + (others[:, rest] - energy[rest]) @ coef
    w = weights[i][0].copy()
    w[:, i] = 0
    value = ndtr(((others @ w.T).min(axis=1) - mean_i) / sd_i)
    p_cond.append(value.mean())
    sd_cond.append(value.std())
p_cond, sd_cond = np.array(p_cond), np.array(sd_cond)
assert np.all(np.abs(p_cond - p_full)
              < 5 * np.hypot(se_full, sd_cond / np.sqrt(M)) + 1e-5)
sd_count = np.sqrt(p_full * (1 - p_full))
assert sd_cond[W5SI3 - 1] < sd_count[W5SI3 - 1]

# bounds from single margins
table = []
for i in inner:
    w, pairs = weights[i]
    m = w @ energy
    s = np.sqrt(np.einsum("ab,bc,ac->a", w, C, w))
    upper = ndtr(m / s).min()
    lower = max(0.0, 1 - ndtr(-m / s).sum())
    assert lower - 5 * se_full[i - 1] < p_full[i - 1] < upper + 5 * se_full[i - 1]
    b = int(np.argmin(m))
    table.append((m[b], s[b], ndtr(m[b] / s[b]), lower, upper,
                  "+".join(names[j] for j in pairs[b]), w[b]))

# short candidate list: two margins, bivariate normal integral
short = [0, W5SI3, TWSI2, n - 1]
w2 = margin_weights(x[short], 1)[0]
p_bivariate = multivariate_normal.cdf(
    w2 @ energy[short], mean=np.zeros(2), cov=w2 @ C[np.ix_(short, short)] @ w2.T)
mask_short = stable(x[short], samples[:, short], 1)
assert abs(mask_short.mean() - p_bivariate) < 5 * std_err(p_bivariate, N) + 1e-5
assert np.all(mask_short >= masks[:, W5SI3 - 1])

# shortcut 1: diagonal of C only, checked by two-dimensional quadrature
p_diag = probabilities(draw(energy, np.diag(np.diag(C)), N, 3))
sd = np.sqrt(np.diag(C))
node, node_w = np.polynomial.hermite_e.hermegauss(40)
node_w = node_w / node_w.sum()
slope = np.linspace(-25, 25, 8001)[None, :]
for i in inner:
    ei = (formation[i] + sd[i] * node)[:, None]
    below, above, poly = 1.0, 1.0, np.ones(len(node))
    for j in range(n):
        gap = x[j] - x[i]
        if j == i:
            continue
        if abs(gap) < TOL:
            poly = poly * ndtr((formation[j] - ei[:, 0]) / sd[j])
        elif gap < 0:
            below = below * ndtr((formation[j] - ei - slope * gap) / sd[j])
        else:
            above = above * ndtr((formation[j] - ei - slope * gap) / sd[j])
    inside = (np.diff(below, axis=1) * (above[:, 1:] + above[:, :-1]) / 2).sum(axis=1)
    p_quad = (node_w * poly * inside).sum()
    assert abs(p_quad - p_diag[i - 1]) < 5 * std_err(p_diag[i - 1], N) + 1e-4

# shortcut 2: diagonal of the formation-energy covariance only
p_form = probabilities(draw(formation, np.diag(np.diag(C_form)), N, 4))
assert p_full[W5SI3 - 1] > max(p_diag[W5SI3 - 1], p_form[W5SI3 - 1])

# whole hulls
codes, counts = np.unique(masks @ (2 ** np.arange(n - 2)), return_counts=True)
order = np.argsort(-counts)[:4]

# sensitivity to the error model
p_len = {v: probabilities(draw(energy, covariance(x, v), N, 5))[W5SI3 - 1]
         for v in (0.25, 1.0)}
dof = 5
chi2 = np.random.default_rng(6).chisquare(dof, N)[:, None]
heavy = energy + (samples - energy) * np.sqrt((dof - 2) / chi2)
p_heavy = stable(x, heavy, W5SI3).mean()

# neglected effects for the example's own numbers
T, theta, stiffer = 1100.0, 400.0, 0.05
kT = const.k * T / const.e

def vib_free(temp_mode):
    return 3 * kT * np.log(2 * np.sinh(temp_mode / (2 * T)))

vib = vib_free(theta * (1 + stiffer)) - vib_free(theta)
assert abs(vib / (3 * kT * np.log(1 + stiffer)) - 1) < 0.03
dos_diff = 0.1
electronic = np.pi**2 / 6 * dos_diff * kT**2
volume, film, gamma = 0.014e-27, 30e-9, 1.0
interface = gamma * volume / film / const.e
stress, modulus = 1e9, 400e9
strain = stress**2 / modulus * volume / const.e

def shifted(shift):
    e = samples.copy()
    e[:, W5SI3] += shift
    return stable(x, e, W5SI3).mean()

p_up, p_down = shifted(vib), shifted(-vib)

# printed results
print(f"errors s_el, s_sm, s_0 = {1e3*s_el:.0f}, {1e3*s_sm:.0f}, {1e3*s_0:.0f} meV/atom; L = {L}")
print("phase: x_Si, formula-unit energy (eV), energy, formation energy (eV/atom)")
for i in range(n):
    print(f"  {names[i]:7s} {x[i]:.4f} {cell_energy[i]:9.3f} {energy[i]:10.5f} {formation[i]:8.4f}")
print("nominal hull:", ", ".join(names[i] for i in sorted(nominal_hull)))
print("phase: tightest competitor, margin, its sd (meV/atom), Phi(margin/sd)")
for i, t in zip(inner, table):
    print(f"  {names[i]:7s} {t[5]:14s} {1e3*t[0]:7.2f} {1e3*t[1]:6.2f} {t[2]:.4f}")
t = table[W5SI3 - 1]
w = t[6]
print(f"W5Si3 mixture weights: W {w[0]:.4f}, t-WSi2 {w[TWSI2]:.4f}")
print(f"W5Si3 sd of total energy {1e3*sd[W5SI3]:.2f}, of formation energy "
      f"{1e3*np.sqrt(C_form[W5SI3, W5SI3]):.2f} meV/atom")
sm_part = np.sqrt(w @ smooth_cov(x, L) @ w)
print(f"W5Si3 margin sd: smooth part {1e3*sm_part:.2f}, phase-specific part "
      f"{1e3*s_0*np.sqrt(w @ w):.2f} meV/atom")
law = close_law(x[W5SI3] - x[0], x[TWSI2] - x[W5SI3])
print(f"close-phase law for that smooth part: {1e3*law:.2f} meV/atom")
print(f"W5Si3 probability bounds: {t[3]:.4f} to {t[4]:.4f}")
print(f"draws: {N}; probability of stability:")
print("  phase   full C  (std err)  conditional  diag C  diag formation")
for i in inner:
    k = i - 1
    print(f"  {names[i]:7s} {p_full[k]:.4f}  ({se_full[k]:.4f})   {p_cond[k]:.4f}"
          f"       {p_diag[k]:.4f}  {p_form[k]:.4f}")
print(f"W5Si3 sd per draw: counting {sd_count[W5SI3-1]:.3f}, conditional {sd_cond[W5SI3-1]:.3f}")
print(f"W5Si3, list W, W5Si3, t-WSi2, Si only: integral {p_bivariate:.4f}, "
      f"sampling {mask_short.mean():.4f}")
print("most probable sets of compounds on the hull:")
for c in order:
    members = [names[i] for i in inner if (int(codes[c]) >> (i - 1)) & 1]
    print(f"  {' + '.join(members) or 'none'}: {counts[c]/N:.4f}")
print(f"W5Si3 probability for L = 0.25: {p_len[0.25]:.4f}; L = 1.0: {p_len[1.0]:.4f}")
print(f"W5Si3 probability, Student errors with one shared random scale ({dof} dof, same C): {p_heavy:.4f}")
print(f"neglected, T = {T:.0f} K, kT = {1e3*kT:.1f} meV, mode temperature {theta:.0f} K:")
print(f"  vibrations {100*stiffer:.0f}% higher in frequency than competitors: {1e3*vib:.2f} meV/atom")
print(f"  electronic, {dos_diff} states/eV/atom difference: {1e3*electronic:.2f} meV/atom")
print(f"  interfaces, {gamma:.1f} J/m2 on {film*1e9:.0f} nm, {volume*1e27:.3f} nm3/atom: "
      f"{1e3*interface:.2f} meV/atom")
print(f"  stored elastic energy only, film stress {stress/1e9:.0f} GPa, modulus {modulus/1e9:.0f} GPa: {1e3*strain:.2f} meV/atom")
print(f"W5Si3 probability if vibrations raise / lower its energy: {p_up:.4f} / {p_down:.4f}")
print("done: every assertion held")
```

Printed output:

```
errors s_el, s_sm, s_0 = 100, 40, 8 meV/atom; L = 0.5
phase: x_Si, formula-unit energy (eV), energy, formation energy (eV/atom)
  W       0.0000   -12.000  -12.00000   0.0000
  W3Si    0.2500   -41.320  -10.33000  -0.0800
  W5Si3   0.3750   -76.360   -9.54500  -0.1700
  WSi     0.5000   -17.380   -8.69000  -0.1900
  t-WSi2  0.6667   -22.810   -7.60333  -0.2700
  h-WSi2  0.6667   -22.735   -7.57833  -0.2450
  Si      1.0000    -5.000   -5.00000   0.0000
nominal hull: W, W5Si3, t-WSi2, Si
phase: tightest competitor, margin, its sd (meV/atom), Phi(margin/sd)
  W3Si    W+W5Si3         -33.33  10.78 0.0010
  W5Si3   W+t-WSi2         18.13  16.05 0.8706
  WSi     W5Si3+t-WSi2    -22.86  10.22 0.0126
  t-WSi2  h-WSi2           25.00  11.31 0.9864
  h-WSi2  t-WSi2          -25.00  11.31 0.0136
W5Si3 mixture weights: W 0.4375, t-WSi2 0.5625
W5Si3 sd of total energy 83.53, of formation energy 24.30 meV/atom
W5Si3 margin sd: smooth part 12.69, phase-specific part 9.82 meV/atom
close-phase law for that smooth part: 15.16 meV/atom
W5Si3 probability bounds: 0.8367 to 0.8706
draws: 300000; probability of stability:
  phase   full C  (std err)  conditional  diag C  diag formation
  W3Si    0.0010  (0.0001)   0.0009       0.2693  0.0541
  W5Si3   0.8705  (0.0006)   0.8689       0.3582  0.6564
  WSi     0.0116  (0.0002)   0.0116       0.2373  0.1796
  t-WSi2  0.9861  (0.0002)   0.9864       0.5619  0.7762
  h-WSi2  0.0139  (0.0002)   0.0134       0.4019  0.2238
W5Si3 sd per draw: counting 0.336, conditional 0.203
W5Si3, list W, W5Si3, t-WSi2, Si only: integral 0.8706, sampling 0.8717
most probable sets of compounds on the hull:
  W5Si3 + t-WSi2: 0.8469
  t-WSi2: 0.1271
  W5Si3 + h-WSi2: 0.0126
  W5Si3 + WSi + t-WSi2: 0.0097
W5Si3 probability for L = 0.25: 0.6961; L = 1.0: 0.9569
W5Si3 probability, Student errors with one shared random scale (5 dof, same C): 0.8948
neglected, T = 1100 K, kT = 94.8 meV, mode temperature 400 K:
  vibrations 5% higher in frequency than competitors: 14.03 meV/atom
  electronic, 0.1 states/eV/atom difference: 1.48 meV/atom
  interfaces, 1.0 J/m2 on 30 nm, 0.014 nm3/atom: 2.91 meV/atom
  stored elastic energy only, film stress 1 GPa, modulus 400 GPa: 0.22 meV/atom
W5Si3 probability if vibrations raise / lower its energy: 0.5887 / 0.9777
done: every assertion held
```
